**Fast methyl exchange in the trimethylaluminium dimer**

For fast exchange between two bridging and four terminal methyls, the proton line lies at $(\omega_b+2\omega_t)/3$ and has exchange relaxation rate $R_{\rm ex}=2\Delta\omega^2/(9k_{\rm ex})$. Here $\omega_b$ and $\omega_t$ are the bridge and terminal angular frequencies, $\Delta\omega=\omega_b-\omega_t$, and $k_{\rm ex}$ is the sum of the two site-to-site hop rates. The program asserts that simulated random hopping histories agree with the magnetization equation to within 0.02, at least four standard errors, and that the slow matrix eigenvalue has the derived leading corrections. It also asserts the correlation-function result, the full line shape, the loss of the second maximum, and the relation between $k_{\rm ex}$ and the event rate for one-bridge opening and for dissociation. For the model values 400 MHz, a 1.2 ppm splitting and $k_{\rm ex}=10^5\ \mathrm{s^{-1}}$, the output gives a line at −0.30 ppm with $R_{\rm ex}=20.2\ \mathrm{s^{-1}}$ and a width of 6.43 Hz. The leading formula differs from the two-site eigenvalue by about 0.01 percent at that rate and by 1 percent at $10^4\ \mathrm{s^{-1}}$. Estimates with rough assumed inputs show that a 1 K temperature error changes $k_{\rm ex}$ by about 14 percent.

## Check in Python

```python
# Result under test: fast methyl exchange in the dimer Al2(CH3)6 gives one
# proton line at (w_b + 2 w_t)/3 with relaxation rate R = 2 dw^2/(9 kex).
# b = bridge (2 methyls), t = terminal (4 methyls), dw = w_b - w_t in rad/s,
# kex = k_bt + k_tb in 1/s, eps = dw/kex. Magnetization runs as exp(+i w t).
import numpy as np
import sympy as sp
from scipy.constants import R as gas_constant
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar

pop = np.array([2.0, 4.0]) / 6.0


def rates(kex):
    """Site generator; column = old site, row = new site."""
    k_bt, k_tb = kex * pop[1], kex * pop[0]
    return np.array([[-k_bt, k_tb], [k_bt, -k_tb]])


def offsets(dw):
    """Site frequencies measured from their population-weighted mean."""
    w = np.array([dw, 0.0])
    return w - pop @ w


def generator(dw, kex):
    return 1j * np.diag(offsets(dw)) + rates(kex)


def slow_root(matrix):
    roots = np.linalg.eigvals(matrix)
    return roots[np.argmax(roots.real)]


def r_formula(dw, kex):
    return 2 * dw**2 / (9 * kex)


def spectrum(x, matrix, start):
    resolvent = 1j * x * np.eye(len(start)) - matrix
    return np.linalg.solve(resolvent, start.astype(complex)).sum().real


# --- Hopping histories against the magnetization equation ---
rng = np.random.default_rng(7)
n_hist, k_sim, t_end = 40000, 8.0, 36.0
site = (rng.random(n_hist) > pop[0]).astype(int)
clock, phase = np.zeros(n_hist), np.zeros(n_hist)
leave = -np.diag(rates(k_sim))
w_sim = offsets(1.0)
while np.any(clock < t_end):
    dwell = rng.exponential(1 / leave[site])
    dwell = np.minimum(dwell, t_end - clock)
    phase += w_sim[site] * dwell
    clock += dwell
    site = 1 - site
signal_sim = np.exp(1j * phase).mean()
signal_eq = (expm(generator(1.0, k_sim) * t_end) @ pop).sum()
# sampling error is below 0.005, so 0.02 is at least four standard errors
assert abs(signal_sim - signal_eq) < 0.02

# --- Characteristic equation, slow root, its corrections and amplitude ---
for k_test in (0.3, 1.0, 7.0):
    for lam in np.linalg.eigvals(generator(1.0, k_test)):
        assert abs(lam**2 + (k_test - 1j / 3) * lam + 2 / 9) < 1e-12
eps = 0.01
matrix = generator(1.0, 1 / eps)
root = slow_root(matrix)
r_coeff = (-root.real / r_formula(1.0, 1 / eps) - 1) / eps**2
shift_coeff = root.imag / eps**2
assert abs(r_coeff - 1 / 9) < 1e-3
assert abs(shift_coeff + 2 / 27) < 1e-3
vals, vecs = np.linalg.eig(matrix)
weights = vecs.sum(axis=0) * np.linalg.solve(vecs, pop.astype(complex))
slow_weight = weights[np.argmax(vals.real)]
amp_coeff = (slow_weight.real - 1) / eps**2
assert abs(amp_coeff - 2 / 9) < 0.01

# --- Correlation-function route ---
k_corr, w_corr = 5.0, offsets(1.0)


def correlation(t):
    return w_corr @ expm(rates(k_corr) * t) @ (pop * w_corr)


assert abs(correlation(0.3) - 2 / 9 * np.exp(-k_corr * 0.3)) < 1e-12
r_corr = quad(correlation, 0, 40 / k_corr, epsabs=1e-11)[0]
assert abs(r_corr / r_formula(1.0, k_corr) - 1) < 1e-7

# --- Full line shape and loss of the second maximum ---
for k_test in (0.2, 1.0, 6.0):
    for x in (-0.5, 0.1, 0.8):
        shape = (2 / 9) * k_test / (
            (x - 2 / 3)**2 * (x + 1 / 3)**2 + k_test**2 * x**2)
        assert abs(spectrum(x, generator(1.0, k_test), pop) - shape) < 1e-10
u, q = sp.symbols("u q")
denominator = (u - sp.Rational(2, 3))**2 * (u + sp.Rational(1, 3))**2 + q * u**2
disc = sp.Poly(sp.discriminant(sp.diff(denominator, u), u), q)
real_q = [float(sp.re(z)) for z in disc.nroots()
          if abs(float(sp.im(z))) < 1e-10 and float(sp.re(z)) > 0]
assert len(real_q) == 1
k_merge = np.sqrt(real_q[0])


def count_maxima(kex):
    grid = np.linspace(-0.8, 1.1, 6001)
    mat = generator(1.0, kex)
    y = np.array([spectrum(x, mat, pop) for x in grid])
    return int(np.sum((y[1:-1] > y[:-2]) & (y[1:-1] > y[2:])))


assert count_maxima(0.95 * k_merge) == 2
assert count_maxima(1.05 * k_merge) == 1
slow_widths = np.sort(-np.linalg.eigvals(generator(1.0, 1e-3)).real) / 1e-3
assert np.allclose(slow_widths, [1 / 3, 2 / 3], atol=1e-4)

# --- One-bridge opening: explicit moves of a tagged methyl on six places ---
# places 0,1 are bridges; 2,3 are terminals of one Al; 4,5 of the other
k_open = 20.0
six = np.zeros((6, 6))
for bridge in (0, 1):
    for terminals in ((2, 3), (4, 5)):
        for closing in (bridge,) + terminals:
            new_place = list(range(6))
            new_place[bridge], new_place[closing] = closing, bridge
            for old, new in enumerate(new_place):
                six[new, old] += k_open / 12
                six[old, old] -= k_open / 12
w_six = offsets(1.0)[[0, 0, 1, 1, 1, 1]]
for t in (0.2, 5.0, 30.0):
    full = (expm((1j * np.diag(w_six) + six) * t) @ np.full(6, 1 / 6)).sum()
    two = (expm(generator(1.0, k_open / 2) * t) @ pop).sum()
    assert abs(full - two) < 1e-10


# --- Dissociation through a monomer holding a fraction f of the methyls ---
def with_monomer(dw, k_diss, f, w_mono):
    k_rec = k_diss * (1 - f) / f
    # either partner puts one of its three methyls into a bridge
    picks = [(a, b) for a in range(3) for b in range(3)]
    to_bridge = sum(a == 0 for a, b in picks) / len(picks)
    kin = np.array([[-k_diss, 0, k_rec * to_bridge],
                    [0, -k_diss, k_rec * (1 - to_bridge)],
                    [k_diss, k_diss, -k_rec]])
    w = np.append(offsets(dw), w_mono)
    return 1j * np.diag(w) + kin


root_d = slow_root(with_monomer(1.0, 50.0, 1e-6, 0.8))
assert abs(-root_d.real / r_formula(1.0, 50.0) - 1) < 1e-3

# --- Worked example: round model parameters ---
mhz, ppm_b, ppm_t, kex, temp = 400.0, 0.5, -0.7, 1.0e5, 270.0
ppm_mean = pop @ np.array([ppm_b, ppm_t])
dnu = (ppm_b - ppm_t) * mhz
dw = 2 * np.pi * dnu
mat = generator(dw, kex)
root = slow_root(mat)
r_ex, r_exact = r_formula(dw, kex), -root.real
peak = minimize_scalar(lambda x: -spectrum(x, mat, pop), method="bounded",
                       bounds=(-3 * r_ex, 3 * r_ex), options={"xatol": 1e-7})
half = spectrum(peak.x, mat, pop) / 2
right = brentq(lambda x: spectrum(x, mat, pop) - half, peak.x, peak.x + 5 * r_ex)
left = brentq(lambda x: spectrum(x, mat, pop) - half, peak.x - 5 * r_ex, peak.x)
width = (right - left) / (2 * np.pi)
assert abs(width / (r_ex / np.pi) - 1) < 5e-3
k_back = 2 * dw**2 / (9 * np.pi * width)
r_double = -slow_root(generator(2 * dw, kex)).real
assert abs(r_double / r_exact - 4) < 0.01

# --- Neglected effects, rough assumed inputs ---
r2_b, r2_t = 2.0, 1.0
r2_mean = pop @ np.array([r2_b, r2_t])
root_r2 = slow_root(mat - np.diag([r2_b, r2_t]))
r2_excess = -root_r2.real - r_exact - r2_mean
assert abs(r2_excess) < 1e-3 * r_ex
k_uncorrected = 2 * dw**2 / (9 * -root_r2.real)
f_mono, mono_ppm = 1e-3, 1.0
root_m = slow_root(with_monomer(dw, kex, f_mono, 2 * np.pi * mono_ppm * mhz))
mono_shift = (root_m.imag - root.imag) / (2 * np.pi)
mono_r = 100 * (-root_m.real / r_exact - 1)
j_al, t1_al = 5.0, 1e-4
m_al = np.arange(-2.5, 3.0)
r_scalar = 2 * (2 * np.pi * j_al)**2 * np.mean(m_al**2) * t1_al
barrier = 80e3
k_change = 100 * (np.exp(barrier / gas_constant
                         * (1 / temp - 1 / (temp + 1))) - 1)

print("MODEL INPUTS (round, rough regime)")
print(f"proton frequency: {mhz:.0f} MHz")
print(f"bridge shift: {ppm_b:.2f} ppm; terminal: {ppm_t:.2f} ppm")
print(f"kex: {kex:.2e} 1/s; temperature: {temp:.0f} K")
print("RESULTS")
print(f"weighted mean shift: {ppm_mean:.3f} ppm")
print(f"site splitting: {dnu:.1f} Hz")
print(f"dw: {dw:.1f} rad/s; eps = dw/kex: {dw / kex:.5f}")
print(f"k_bt: {kex * pop[1]:.4e} 1/s; k_tb: {kex * pop[0]:.4e} 1/s")
print(f"bridge lifetime: {1e6 / (kex * pop[1]):.2f} us")
print(f"terminal lifetime: {1e6 / (kex * pop[0]):.2f} us")
print(f"R_ex, formula: {r_ex:.4f} 1/s")
print(f"R_ex, exact two-site root: {r_exact:.4f} 1/s")
print(f"line width, formula: {r_ex / np.pi:.4f} Hz")
print(f"line width, full spectrum: {width:.4f} Hz")
print(f"kex recovered from full width: {k_back:.4e} 1/s")
print(f"slow-root displacement: {root.imag / (2 * np.pi):.4f} Hz")
print(f"R_ex at twice the field: {r_double:.4f} 1/s")
print("FORMULA AGAINST EXACT ROOT")
for k_test in (1e4, 1e5, 1e6):
    exact = -slow_root(generator(dw, k_test)).real
    approx = r_formula(dw, k_test)
    print(f"kex {k_test:.0e} 1/s: formula {approx:.4f}, exact {exact:.4f} 1/s")
print("GENERAL CHECKS (dimensionless)")
print(f"R correction / eps^2: {r_coeff:.5f}")
print(f"displacement / (dw eps^2): {shift_coeff:.5f}")
print(f"slow amplitude excess / eps^2: {amp_coeff:.5f}")
print(f"second maximum lost at kex/|dw|: {k_merge:.4f}")
print(f"history signal, real part: {signal_sim.real:.4f}")
print(f"equation signal, real part: {signal_eq.real:.4f}")
print("NEGLECTED EFFECTS (rough assumed inputs)")
print(f"intrinsic R2 bridge, terminal: {r2_b:.1f}, {r2_t:.1f} 1/s")
print(f"mean intrinsic R2: {r2_mean:.4f} 1/s")
print(f"extra R from unequal R2: {r2_excess:.2e} 1/s")
print(f"kex if R2 is not subtracted: {k_uncorrected:.4e} 1/s")
print(f"monomer methyl fraction: {f_mono:.1e}")
print(f"monomer offset from dimer mean: {mono_ppm:.1f} ppm")
print(f"monomer moves line by: {mono_shift:.4f} Hz")
print(f"monomer changes R_ex by: {mono_r:.3f} percent")
print(f"Al-H coupling: {j_al:.1f} Hz; Al T1: {t1_al * 1e6:.0f} us")
print(f"scalar relaxation, proton staying on same two Al: {r_scalar:.3f} 1/s")
print(f"barrier: {barrier / 1000:.0f} kJ/mol")
print(f"kex change for +1 K: {k_change:.1f} percent")
print("all tests passed")
```

Output:

```
MODEL INPUTS (round, rough regime)
proton frequency: 400 MHz
bridge shift: 0.50 ppm; terminal: -0.70 ppm
kex: 1.00e+05 1/s; temperature: 270 K
RESULTS
weighted mean shift: -0.300 ppm
site splitting: 480.0 Hz
dw: 3015.9 rad/s; eps = dw/kex: 0.03016
k_bt: 6.6667e+04 1/s; k_tb: 3.3333e+04 1/s
bridge lifetime: 15.00 us
terminal lifetime: 30.00 us
R_ex, formula: 20.2129 1/s
R_ex, exact two-site root: 20.2150 1/s
line width, formula: 6.4340 Hz
line width, full spectrum: 6.4346 Hz
kex recovered from full width: 9.9990e+04 1/s
slow-root displacement: -0.0324 Hz
R_ex at twice the field: 80.8844 1/s
FORMULA AGAINST EXACT ROOT
kex 1e+04 1/s: formula 202.1295, exact 204.0989 1/s
kex 1e+05 1/s: formula 20.2129, exact 20.2150 1/s
kex 1e+06 1/s: formula 2.0213, exact 2.0213 1/s
GENERAL CHECKS (dimensionless)
R correction / eps^2: 0.11111
displacement / (dw eps^2): -0.07408
slow amplitude excess / eps^2: 0.22223
second maximum lost at kex/|dw|: 0.4792
history signal, real part: 0.3674
equation signal, real part: 0.3682
NEGLECTED EFFECTS (rough assumed inputs)
intrinsic R2 bridge, terminal: 2.0, 1.0 1/s
mean intrinsic R2: 1.3333 1/s
extra R from unequal R2: -2.05e-04 1/s
kex if R2 is not subtracted: 9.3804e+04 1/s
monomer methyl fraction: 1.0e-03
monomer offset from dimer mean: 1.0 ppm
monomer moves line by: 0.4001 Hz
monomer changes R_ex by: -0.100 percent
Al-H coupling: 5.0 Hz; Al T1: 100 us
scalar relaxation, proton staying on same two Al: 0.576 1/s
barrier: 80 kJ/mol
kex change for +1 K: 14.1 percent
all tests passed
```
